# Why islands moved by edge atoms slow down with size: test program

```python
# RESULT UNDER TEST
# A compact one-layer island of radius R, moved only by atoms running along
# its edge, has centre-of-mass diffusivity
#     D = c * De * Omega**2 / (pi * R**3)      when R >> ell,
# and D is divided by 1 + (ell/R)**2 when the capture length ell is finite.
# c: edge adatoms per length; De: their diffusivity along the edge;
# Omega: area per atom; ell = sqrt(De/capture rate).
# Convention: mean squared displacement in the plane = 4 D t.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------------------------------------------------------------------
# Lattice Monte Carlo: square lattice, bond energy J, hops to 8 neighbours.
# Hops keep the island simply connected, so no atom leaves for the terrace.
# Metropolis rates; one sweep is one attempted hop per atom on average.
# ---------------------------------------------------------------------
RING_XY = [(1, 0), (1, 1), (0, 1), (-1, 1),
           (-1, 0), (-1, -1), (0, -1), (1, -1)]


def neighbourhood_tables():
    """For each 8-bit neighbourhood: is a hop allowed, and how many bonds."""
    allowed = np.zeros(256, dtype=bool)
    bonds = np.zeros(256, dtype=np.int64)
    for code in range(256):
        x = [(code >> i) & 1 for i in range(8)]
        bonds[code] = x[0] + x[2] + x[4] + x[6]
        pieces = sum(x[i] - x[i] * x[i + 1] * x[(i + 2) % 8]
                     for i in (0, 2, 4, 6))
        allowed[code] = pieces == 1 and bonds[code] < 4
    return allowed, bonds


def simulate_islands(n_atoms, copies, j_over_kt, warmup, sweeps, seed):
    """Return MSD at half and full time, hops per sweep, hop correlation."""
    rng = np.random.default_rng(seed)
    side = 32
    cells = side * side
    allowed, bonds = neighbourhood_tables()
    ring = np.array([dx + side * dy for dx, dy in RING_XY])
    length2 = np.array([dx * dx + dy * dy for dx, dy in RING_XY])
    bits = (1 << np.arange(8)).astype(np.uint8)
    boltz = np.minimum(1.0, np.exp(-j_over_kt * np.arange(-4, 5)))
    yy, xx = np.divmod(np.arange(cells), side)
    dist2 = (xx - 15.7) ** 2 + (yy - 15.8) ** 2
    disc = np.argsort(dist2, kind="stable")[:n_atoms]
    pos = (np.arange(copies)[:, None] * cells + disc[None, :]).ravel()
    occ = np.zeros(copies * cells, dtype=np.uint8)
    occ[pos] = 1
    first = np.arange(copies) * n_atoms

    def centre():
        local = pos.reshape(copies, n_atoms) % cells
        return np.stack([(local % side).mean(axis=1),
                         (local // side).mean(axis=1)], axis=1)

    hops = 0
    hop_square_sum = 0
    half_msd = 0.0
    start = centre()
    for sweep in range(warmup + sweeps):
        if sweep == warmup:
            start = centre()
            hops = 0
            hop_square_sum = 0
        if sweep == warmup + sweeps // 2:
            half_msd = np.mean(np.sum((centre() - start) ** 2, axis=1))
        atoms = rng.integers(n_atoms, size=(n_atoms, copies)) + first
        dirs = rng.integers(8, size=(n_atoms, copies))
        shifts = ring[dirs]
        chance = rng.random((n_atoms, copies))
        for m in range(n_atoms):
            index = atoms[m]
            target = pos[index] + shifts[m]
            free = np.flatnonzero(occ[target] == 0)
            if free.size == 0:
                continue
            index = index[free]
            old = pos[index]
            new = target[free]
            occ[old] = 0
            code_old = occ[old[:, None] + ring] @ bits
            code_new = occ[new[:, None] + ring] @ bits
            lost = bonds[code_old] - bonds[code_new]
            accept = (allowed[code_old] & allowed[code_new]
                      & (chance[m][free] < boltz[lost + 4]))
            final = np.where(accept, new, old)
            occ[final] = 1
            pos[index] = final
            hops += int(np.count_nonzero(accept))
            hop_square_sum += int(length2[dirs[m][free][accept]].sum())
    local = pos % cells
    assert (local % side).min() > 0 and (local % side).max() < side - 1
    assert (local // side).min() > 0 and (local // side).max() < side - 1
    msd = np.mean(np.sum((centre() - start) ** 2, axis=1))
    uncorrelated_msd = hop_square_sum / copies / n_atoms ** 2
    return half_msd, msd, hops / copies / sweeps, msd / uncorrelated_msd


J_RATIO, COPIES, WARMUP, SWEEPS = 2.5, 800, 100, 400
SMALL, LARGE = 36, 144
mc_small = simulate_islands(SMALL, COPIES, J_RATIO, WARMUP, SWEEPS, 11)
mc_large = simulate_islands(LARGE, COPIES, J_RATIO, WARMUP, SWEEPS, 12)
log_radius = 0.5 * np.log(LARGE / SMALL)
mc_exponent = np.log(mc_large[1] / mc_small[1]) / log_radius
hop_exponent = np.log(mc_large[2] / mc_small[2]) / log_radius
mc_error = np.sqrt(2 / COPIES) / log_radius
print("LATTICE MONTE CARLO (lengths in lattice constants)")
print(f"bond energy / kT = {J_RATIO}, islands per size = {COPIES}")
print(f"warm-up = {WARMUP} sweeps, measured time = {SWEEPS} sweeps")
for size, data in ((SMALL, mc_small), (LARGE, mc_large)):
    print(f"N = {size}: hops per sweep = {data[2]:.3f}")
    print(f"  D = {data[1] / (4 * SWEEPS):.3e} per sweep")
    print(f"  MSD(full time)/MSD(half time) = {data[1] / data[0]:.2f}")
    print(f"  hop correlation factor = {data[3]:.3f}")
print(f"exponent of hop rate in R = {hop_exponent:.2f}")
print(f"exponent of D in R = {mc_exponent:.2f} +- {mc_error:.2f} (stat.)")
# Radii are only 3 to 7 lattice constants: corrections of order a/R remain.
# The windows still exclude the neighbouring integer exponents.
assert abs(hop_exponent - 1) < 0.5
assert abs(mc_exponent + 3) < 0.6
for data in (mc_small, mc_large):
    assert 1.5 < data[1] / data[0] < 2.4
    assert data[3] < 1

# ---------------------------------------------------------------------
# A translation costs no edge length; other shape waves do.
# ---------------------------------------------------------------------
theta = np.linspace(0, 2 * np.pi, 4096, endpoint=False)
eps = 0.01
for n in range(1, 5):
    r = 1 + eps * np.cos(n * theta)
    dr = -eps * n * np.sin(n * theta)
    perimeter = 2 * np.pi * np.mean(np.sqrt(r * r + dr * dr))
    area = np.pi * np.mean(r * r)
    excess = perimeter / (2 * np.sqrt(np.pi * area)) - 1
    assert abs(excess / eps ** 2 - (n * n - 1) / 4) < 5e-3

# ---------------------------------------------------------------------
# Memory of an excursion: master equation on a ring with capture.
# ---------------------------------------------------------------------
def ring_generator(rates):
    """Symmetric hopping generator; rates[i] links site i and i+1."""
    m = len(rates)
    gen = np.zeros((m, m))
    for i, rate in enumerate(rates):
        j = (i + 1) % m
        gen[i, j] += rate
        gen[j, i] += rate
        gen[i, i] -= rate
        gen[j, j] -= rate
    return gen


sites = 400
ring_radius = sites / (2 * np.pi)
generator = ring_generator(np.ones(sites))
release = np.zeros(sites)
release[0] = 1
angles = 2 * np.pi * np.arange(sites) / sites
chord2 = 2 * ring_radius ** 2 * (1 - np.cos(angles))
print("RING MASTER EQUATION: D / (law without memory)")
for ratio in (0.1, 1.0, 10.0):
    capture = 1 / (ratio * ring_radius) ** 2
    ending = capture * np.linalg.solve(
        capture * np.eye(sites) - generator, release)
    memory = capture * sites * (ending @ chord2) / 4 / (np.pi * ring_radius)
    print(f"ell/R = {ratio:4.1f}: {memory:.5f}")
    assert abs(memory * (1 + ratio ** 2) - 1) < 1e-3

# Mean lifetime between two perfect kinks, averaged over starting sites.
gap_sites = 200
band = np.ones((3, gap_sites))
band[1] = -2
lifetime = solve_banded((1, 1), band, -np.ones(gap_sites)).mean()
assert abs(lifetime / ((gap_sites + 1) ** 2 / 12) - 1) < 0.01


def slow_link_factor(spacing, relative_rate):
    """Edge diffusivity when one link per spacing has a reduced rate."""
    return spacing / (spacing - 1 + 1 / relative_rate)


link_rates = np.ones(240)
link_rates[::6] = 0.1
slowest = np.sort(-np.linalg.eigvalsh(ring_generator(link_rates)))[1]
measured_factor = slowest / (2 * np.pi / 240) ** 2
assert abs(measured_factor / slow_link_factor(6, 0.1) - 1) < 0.01

# Terrace field with cos(angle) symmetry: logarithmic radial coordinate.
points = 4000
du = 12 / (points + 1)
band = np.ones((3, points))
band[1] = -2 - du ** 2
rhs = np.zeros(points)
rhs[0] = -1
field = solve_banded((1, 1), band, rhs)
assert abs((field[0] - 1) / du + 1) < 0.01

# ---------------------------------------------------------------------
# Worked example: round model parameters, nm, eV, K and s.
# ---------------------------------------------------------------------
temperature = 500.0
kt = k_joule * temperature / charge
a = 0.3
omega = a * a
bond = 0.20
edge_barrier = 0.30
terrace_barrier = 0.40
kink_barrier = 0.10
attempt = 1e13
purge = 5.0
radius = 5.0

edge_rate = attempt * np.exp(-edge_barrier / kt)
edge_diff = edge_rate * a * a
edge_density = np.exp(-bond / kt) / a
terrace_diff = attempt * a * a * np.exp(-terrace_barrier / kt)
terrace_density = np.exp(-2 * bond / kt) / omega

# Edge steps of height n carry weight q**|n|.
q = np.exp(-bond / (2 * kt))
kink_probability = 2 * q / (1 + q)
heights = np.arange(-60, 61)
weights = q ** np.abs(heights)
assert abs(weights.sum() - (1 + q) / (1 - q)) < 1e-10
assert abs(1 - 1 / weights.sum() - kink_probability) < 1e-10
kink_spacing = a / kink_probability
# This ell holds for evenly spaced kinks. The independent steps above give
# random gaps instead: ell is then about 1.08 nm, the kink-spacing factor at
# R = 5 nm about 0.955 and the corrected local exponent about -3.00.
ell = kink_spacing / np.sqrt(12)
line_tension = (bond / 2 - kt * np.log((1 + q) / (1 - q))) / a


def simple_law(r):
    return edge_density * edge_diff * omega ** 2 / (np.pi * r ** 3)


def terrace_part(r):
    return terrace_density * terrace_diff * omega ** 2 / (np.pi * r ** 2)


def curvature_factor(r):
    return np.exp(line_tension * omega / (r * kt))


barrier_factor = slow_link_factor(kink_spacing / a,
                                  np.exp(-kink_barrier / kt))


def corrected(r):
    edge_part = simple_law(r) * barrier_factor / (1 + (ell / r) ** 2)
    return curvature_factor(r) * (edge_part + terrace_part(r))


# Jumps between neighbouring kinks on a polygon: same leading correction.
half_angle = kink_spacing / (2 * radius)
polygon_factor = (np.sin(half_angle) / half_angle) ** 2
capture_factor = 1 / (1 + (ell / radius) ** 2)
assert abs(polygon_factor - capture_factor) < (kink_spacing / radius) ** 4

atoms_in_island = np.pi * radius ** 2 / omega
total_hops = 2 * edge_rate * edge_density * 2 * np.pi * radius
centre_step = a / atoms_in_island
diffusivity = simple_law(radius)
assert abs(total_hops * centre_step ** 2 / 4 / diffusivity - 1) < 1e-10
crossover = edge_density * edge_diff / (terrace_density * terrace_diff)


def purge_radius(law):
    return brentq(lambda r: 4 * law(r) * purge - r * r, 1.0, 200.0)


step = 1e-4
local_exponent = (np.log(corrected(radius * np.exp(step)))
                  - np.log(corrected(radius * np.exp(-step)))) / (2 * step)

print("WORKED EXAMPLE (round model parameters)")
print(f"T = {temperature:.0f} K, kT = {kt:.5f} eV, a = {a} nm")
print(f"bond energy = {bond:.2f} eV, attempt rate = {attempt:.0e} 1/s")
print(f"edge barrier = {edge_barrier:.2f} eV, "
      f"terrace barrier = {terrace_barrier:.2f} eV")
print(f"edge hop rate per direction = {edge_rate:.3e} 1/s")
print(f"De = {edge_diff:.3e} nm2/s, c = {edge_density:.4f} 1/nm")
print(f"R = {radius} nm: N = {atoms_in_island:.0f} atoms")
print(f"mean number of edge adatoms = "
      f"{edge_density * 2 * np.pi * radius:.3f}")
print(f"total hop rate = {total_hops:.3e} 1/s")
print(f"centre step per hop = {centre_step:.3e} nm")
print(f"simple D = {diffusivity:.1f} nm2/s = {diffusivity * 1e-14:.2e} cm2/s")
print(f"time to wander one radius = {radius**2 / 4 / diffusivity:.4f} s")
print(f"simple D at R = {2 * radius} nm: {simple_law(2 * radius):.2f} nm2/s")
print(f"purge = {purge} s: simple purge radius = "
      f"{purge_radius(simple_law):.2f} nm")
print("NEGLECTED EFFECTS at R = 5 nm, for evenly spaced kinks")
print(f"kink spacing = {kink_spacing:.3f} nm, ell = {ell:.3f} nm")
print(f"finite kink spacing (even gaps): factor {capture_factor:.4f}")
print(f"line tension = {line_tension:.4f} eV/nm")
print(f"curvature-enhanced density: factor {curvature_factor(radius):.4f}")
print(f"terrace D / simple edge D = "
      f"{terrace_part(radius) / diffusivity:.4f}")
print(f"terrace crossover radius = {crossover:.1f} nm")
print(f"extra kink barrier {kink_barrier:.2f} eV: "
      f"factor {barrier_factor:.4f}")
print(f"corrected D = {corrected(radius):.1f} nm2/s")
print(f"corrected local exponent (even gaps) = {local_exponent:.3f}")
print(f"corrected purge radius = {purge_radius(corrected):.2f} nm")
print("tests ok")
```

Output:

```
LATTICE MONTE CARLO (lengths in lattice constants)
bond energy / kT = 2.5, islands per size = 800
warm-up = 100 sweeps, measured time = 400 sweeps
N = 36: hops per sweep = 0.996
  D = 1.688e-04 per sweep
  MSD(full time)/MSD(half time) = 1.84
  hop correlation factor = 0.557
N = 144: hops per sweep = 2.053
  D = 2.222e-05 per sweep
  MSD(full time)/MSD(half time) = 1.99
  hop correlation factor = 0.565
exponent of hop rate in R = 1.04
exponent of D in R = -2.93 +- 0.07 (stat.)
RING MASTER EQUATION: D / (law without memory)
ell/R =  0.1: 0.99008
ell/R =  1.0: 0.49999
ell/R = 10.0: 0.00990
WORKED EXAMPLE (round model parameters)
T = 500 K, kT = 0.04309 eV, a = 0.3 nm
bond energy = 0.20 eV, attempt rate = 1e+13 1/s
edge barrier = 0.30 eV, terrace barrier = 0.40 eV
edge hop rate per direction = 9.465e+09 1/s
De = 8.519e+08 nm2/s, c = 0.0321 1/nm
R = 5.0 nm: N = 873 atoms
mean number of edge adatoms = 1.010
total hop rate = 1.911e+10 1/s
centre step per hop = 3.438e-04 nm
simple D = 564.6 nm2/s = 5.65e-12 cm2/s
time to wander one radius = 0.0111 s
simple D at R = 10.0 nm: 70.58 nm2/s
purge = 5.0 s: simple purge radius = 16.98 nm
NEGLECTED EFFECTS at R = 5 nm, for evenly spaced kinks
kink spacing = 1.678 nm, ell = 0.484 nm
finite kink spacing (even gaps): factor 0.9907
line tension = 0.3050 eV/nm
curvature-enhanced density: factor 1.1359
terrace D / simple edge D = 0.0158
terrace crossover radius = 316.9 nm
extra kink barrier 0.10 eV: factor 0.3784
corrected D = 250.6 nm2/s
corrected local exponent (even gaps) = -3.069
corrected purge radius = 14.43 nm
tests ok
```
